# Higher partial waves survive the truncation of the KKR secular equation: a program that tests the result

```python
"""
Result under test: a KKR secular equation cut at lmax still gives a wave function
with partial waves l > lmax inside each sphere. Their amplitudes are
    b_L = sum_{L' <= lmax} S_LL'(k) a_L',
their radial shape is the free solution i_l(kappa r), and their weight is
    w_l = sum_m |b_lm|^2 * integral_0^S i_l(kappa r)^2 r^2 dr / N,
    N = -(1/kappa) a^T* (dM/dE) a,   M = 1/tau - S   (norm in the whole cell).
Symbols: H = -Laplacian + V (Rydberg units), E = -kappa^2 < 0; a_L = amplitudes of
waves leaving a site; tau_l = scattering strength of the well; S = structure matrix.
Independent road: plane-wave diagonalization with a well acting only on l <= lmax.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import (eval_legendre, lpmv, spherical_in, spherical_jn,
                           spherical_kn)

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
A_LAT, S_RAD, V0 = 6.0, 3.0, 1.5
K_FRAC = np.array([0.3, 0.2, 0.1])
VOLUME = A_LAT**3
L_SCAT, L_HIGH = 2, 10            # largest lmax used, largest l expanded in a sphere
L_SUM = L_SCAT + L_HIGH


def degrees(lmax):
    return np.array([l for l in range(lmax + 1) for _ in range(2*l + 1)])


def harmonics(vec, lmax):
    """Real orthonormal spherical harmonics of the directions of vec (..., 3)."""
    z = vec[..., 2] / np.linalg.norm(vec, axis=-1)
    phi = np.arctan2(vec[..., 1], vec[..., 0])
    out = []
    for l in range(lmax + 1):
        for m in range(-l, l + 1):
            n = abs(m)
            c = sqrt((2*l + 1)/(4*pi)*factorial(l - n)/factorial(l + n))
            y = c*lpmv(n, l, z)
            if m > 0:
                y = sqrt(2)*y*np.cos(n*phi)
            elif m < 0:
                y = sqrt(2)*y*np.sin(n*phi)
            out.append(y)
    return np.array(out)


def k_dec(l, x, derivative=False):
    """Decaying function with k_0 = exp(-x)/x."""
    return 2/pi*spherical_kn(l, x, derivative)


# angular quadrature, exact for all products needed in the Gaunt integrals
zg, wg = np.polynomial.legendre.leggauss(16)
pg = 2*pi*np.arange(32)/32
zz, pp = np.meshgrid(zg, pg, indexing="ij")
st = np.sqrt(1 - zz**2)
UNIT = np.stack([st*np.cos(pp), st*np.sin(pp), zz], axis=-1).reshape(-1, 3)
W_ANG = np.repeat(wg*2*pi/32, 32)
Y_ANG = harmonics(UNIT, L_SUM)
n_row, n_col = (L_HIGH + 1)**2, (L_SCAT + 1)**2
pair = (Y_ANG[:n_row, None, :]*Y_ANG[None, :n_col, :]*W_ANG).reshape(-1, len(W_ANG))
GAUNT = (pair @ Y_ANG.T).reshape(n_row, n_col, -1)

# radial quadrature in the sphere
xr, wr = np.polynomial.legendre.leggauss(48)
R_NODE = S_RAD*(xr + 1)/2
W_RAD = S_RAD*wr/2*R_NODE**2
V_NODE = -V0*(1 - (R_NODE/S_RAD)**2)

# neighbouring sites
grid = np.arange(-8, 9)
cells = np.array(np.meshgrid(grid, grid, grid, indexing="ij")).reshape(3, -1).T
n2 = (cells**2).sum(1)
cells = cells[(n2 > 0) & (n2 <= 64)]
SITES = A_LAT*cells
DIST = np.linalg.norm(SITES, axis=1)
Y_SITE = harmonics(SITES, L_SUM)
PHASE = np.exp(2j*pi*(cells @ K_FRAC))
DEG_SUM, DEG_ROW = degrees(L_SUM), degrees(L_HIGH)


def structure(energy, phase=PHASE):
    kap = sqrt(-energy)
    rad = np.array([k_dec(l, kap*DIST) for l in range(L_SUM + 1)])
    d = ((Y_SITE*rad[DEG_SUM]) @ phase)
    return 4*pi*(GAUNT @ d)*(-1.0)**degrees(L_SCAT)


def well_series(l, energy):
    """phi_l = x^l sum_n c_n x^(2n), x = r/S, regular solution in the well."""
    c = [1.0]
    for n in range(1, 45):
        older = c[n - 2] if n > 1 else 0.0
        c.append(S_RAD**2*(-(energy + V0)*c[n - 1] + V0*older)/(2*n*(2*n + 2*l + 1)))
    return np.array(c)


def inverse_tau(l, energy):
    kap = sqrt(-energy)
    c = well_series(l, energy)
    f = c.sum()
    df = ((l + 2*np.arange(len(c)))*c).sum()/S_RAD
    x = kap*S_RAD
    i, di = spherical_in(l, x), kap*spherical_in(l, x, True)
    k, dk = k_dec(l, x), kap*k_dec(l, x, True)
    return (df*k - f*dk)/(f*di - df*i)


def secular(energy, lmax):
    n = (lmax + 1)**2
    tau = np.array([inverse_tau(l, energy) for l in range(lmax + 1)])
    return np.diag(tau[degrees(lmax)]) - structure(energy)[:n, :n]


def solve_kkr(lmax):
    n = (lmax + 1)**2
    energy = brentq(lambda e: np.linalg.eigvalsh(secular(e, lmax))[0],
                    -V0 + 0.01, -0.1, xtol=1e-13)
    kap = sqrt(-energy)
    x = kap*S_RAD
    a = np.linalg.eigh(secular(energy, lmax))[1][:, 0]
    h = 1e-4
    dm = (secular(energy + h, lmax) - secular(energy - h, lmax))/(2*h)
    norm = -(a.conj() @ dm @ a).real/kap
    assert norm > 0
    a, norm = a/sqrt(norm), 1.0
    b = structure(energy)[:, :n] @ a
    weight, surface, beta, integral = (np.zeros(L_HIGH + 1) for _ in range(4))
    shift = 0.0
    for l in range(L_HIGH + 1):
        sel = DEG_ROW == l
        edge = b[sel]*spherical_in(l, x)
        beta[l] = np.linalg.norm(b[sel])
        if l <= lmax:
            edge = edge + a[l*l:(l + 1)**2]*k_dec(l, x)
            c = well_series(l, energy)
            t = R_NODE/S_RAD
            f = t**l*np.polynomial.polynomial.polyval(t**2, c)
            weight[l] = (abs(edge)**2).sum()/c.sum()**2*(W_RAD @ f**2)
        else:
            integral[l] = S_RAD**3/2*(spherical_in(l, x)**2
                                      - spherical_in(l - 1, x)*spherical_in(l + 1, x))
            weight[l] = beta[l]**2*integral[l]
            shift += beta[l]**2*(W_RAD @ (V_NODE*spherical_in(l, kap*R_NODE)**2))
        surface[l] = (abs(edge)**2).sum()
    return dict(E=energy, kap=kap, a=a, b=b, w=weight, beta=beta, I=integral,
                surf=surface[lmax + 1:].sum()/surface.sum(), shift=shift)


kkr = [solve_kkr(lmax) for lmax in range(3)]

# b_L from its definition: project the summed neighbour waves on the sphere surface
s = kkr[1]
delta = S_RAD*UNIT[:, None, :] - SITES[None, :, :]
dd = s["kap"]*np.linalg.norm(delta, axis=-1)
yy = harmonics(delta, 1)
field = np.zeros(len(UNIT), complex)
for j, l in enumerate(degrees(1)):
    field += s["a"][j]*((yy[j]*k_dec(l, dd)) @ PHASE)
del delta, dd, yy
projected = Y_ANG[:25] @ (W_ANG*field)
expected = s["b"][:25]*np.array([spherical_in(l, s["kap"]*S_RAD) for l in degrees(4)])
assert np.max(abs(projected - expected)) < 1e-6*np.max(abs(expected))

# plane waves
grid = np.arange(-9, 10)
g_int = np.array(np.meshgrid(grid, grid, grid, indexing="ij")).reshape(3, -1).T
q_vec = 2*pi/A_LAT*(g_int + K_FRAC)
keep = np.linalg.norm(q_vec, axis=1) < 7.5
g_int, q_vec = g_int[keep], q_vec[keep]
q = np.linalg.norm(q_vec, axis=1)
cosine = np.clip((q_vec @ q_vec.T)/np.outer(q, q), -1, 1)
L_PW = 5
project, well = [], []
for l in range(L_PW + 1):
    jl = spherical_jn(l, np.outer(q, R_NODE))
    ang = 4*pi*(2*l + 1)/VOLUME*eval_legendre(l, cosine)
    project.append(ang*((jl*W_RAD) @ jl.T))
    if l <= L_SCAT:
        well.append(ang*((jl*(W_RAD*V_NODE)) @ jl.T))
g2 = (g_int**2).sum(1)
diff2 = g2[:, None] + g2[None, :] - 2*(g_int @ g_int.T)
table = spherical_jn(0, np.outer(2*pi/A_LAT*np.sqrt(np.arange(diff2.max() + 1)), R_NODE))
sphere = (4*pi/VOLUME*(table @ W_RAD))[diff2]
local_well = (4*pi/VOLUME*(table @ (W_RAD*V_NODE)))[diff2]


def lowest(potential):
    e, c = eigh(np.diag(q**2) + potential, subset_by_index=[0, 0])
    c = c[:, 0]
    return e[0], c, np.array([c @ p @ c for p in project])


e_full, c_full, w_full = lowest(local_well)
pw_energy, pw_weight = [], []
y_q = harmonics(q_vec, L_SCAT + 1)
for lmax, s in enumerate(kkr):
    e, c, w = lowest(sum(well[:lmax + 1]))
    pw_energy.append(e)
    pw_weight.append(w)
    first = lmax + 1
    assert abs(e - s["E"]) < 1e-5, (lmax, e, s["E"])
    assert np.max(abs(w - s["w"][:L_PW + 1])) < 5e-5, (lmax, w, s["w"])
    assert abs(w[first]/s["w"][first] - 1) < 0.03, (lmax, w, s["w"])
    assert abs(c @ sphere @ c - s["w"].sum()) < 5e-5
    # radial shape of the first high component: free solution, not that of the well
    r_two = np.array([1.5, 2.5])
    amp = [np.linalg.norm((y_q[first**2:(first + 1)**2]*spherical_jn(first, q*r)) @ c)
           for r in r_two]
    free = spherical_in(first, s["kap"]*r_two)
    assert abs(amp[0]/amp[1]/(free[0]/free[1]) - 1) < 0.05, (lmax, amp, free)
    # first-order restoration of the well in the high channels is an upper bound
    assert e_full <= s["E"] + s["shift"] + 5e-6
assert abs(kkr[2]["E"] + kkr[2]["shift"] - e_full) < 0.3*abs(kkr[2]["shift"])

# symmetry exception at k = 0 on the cubic lattice
gamma = structure(kkr[0]["E"], np.ones(len(SITES)))[:, 0]
gam = [np.linalg.norm(gamma[DEG_ROW == l]) for l in range(5)]
assert max(gam[1:4]) < 1e-9*gam[4]

print(f"lattice constant {A_LAT:.1f} bohr, sphere radius {S_RAD:.1f} bohr")
print(f"well depth V0 {V0:.2f} Ry; k/(2pi/a) = {K_FRAC}")
print(f"plane waves in the check: {len(q)}")
for lmax, s in enumerate(kkr):
    high = s["w"][lmax + 1:].sum()
    print(f"--- lmax = {lmax}")
    print(f"KKR energy {s['E']:.6f} Ry = {s['E']*RY_EV:.4f} eV; kappa {s['kap']:.5f} 1/bohr")
    print(f"plane-wave energy, well on l<=lmax: {pw_energy[lmax]:.6f} Ry")
    print("KKR weights l=0..5 (% of cell norm):",
          " ".join(f"{100*v:.4f}" for v in s["w"][:6]))
    print("plane-wave weights l=0..5 (%):      ",
          " ".join(f"{100*v:.4f}" for v in pw_weight[lmax]))
    print(f"weight in whole sphere {100*s['w'].sum():.4f} % of cell norm")
    print(f"weight of l>lmax {100*high:.4f} % of cell, {100*high/s['w'].sum():.4f} % of sphere")
    print(f"share of l>lmax in density at r=S: {100*s['surf']:.3f} %")
    print(f"first-order energy shift {1000*s['shift']:.4f} mRy")
    print(f"actual shift to full well {1000*(e_full - s['E']):.4f} mRy")
print("--- pieces of the high weights, lmax = 2, cell norm 1")
for l in (3, 4, 5):
    print(f"l={l}: sqrt(sum_m |b|^2) {kkr[2]['beta'][l]:.5e} bohr^-3/2,"
          f" I_l {kkr[2]['I'][l]:.5e} bohr^3")
print("--- full local well, plane waves")
print(f"energy {e_full:.6f} Ry = {e_full*RY_EV:.4f} eV")
print("weights l=0..5 (%):", " ".join(f"{100*v:.4f}" for v in w_full))
print("--- k = 0, lmax = 0: norm over m of S_L,00 (dimensionless)")
print("l=1..4:", " ".join(f"{v:.3e}" for v in gam[1:]))
print("no test failed")
```

Output:

```
lattice constant 6.0 bohr, sphere radius 3.0 bohr
well depth V0 1.50 Ry; k/(2pi/a) = [0.3 0.2 0.1]
plane waves in the check: 1541
--- lmax = 0
KKR energy -0.367226 Ry = -4.9964 eV; kappa 0.60599 1/bohr
plane-wave energy, well on l<=lmax: -0.367226 Ry
KKR weights l=0..5 (% of cell norm): 85.0232 1.8250 0.2751 0.1384 0.0117 0.0073
plane-wave weights l=0..5 (%):       85.0232 1.8249 0.2751 0.1384 0.0117 0.0073
weight in whole sphere 87.2819 % of cell norm
weight of l>lmax 2.2587 % of cell, 2.5878 % of sphere
share of l>lmax in density at r=S: 18.892 %
first-order energy shift -8.3481 mRy
actual shift to full well -12.5205 mRy
--- lmax = 1
KKR energy -0.378413 Ry = -5.1486 eV; kappa 0.61515 1/bohr
plane-wave energy, well on l<=lmax: -0.378412 Ry
KKR weights l=0..5 (% of cell norm): 82.1504 3.6540 0.2424 0.1215 0.0149 0.0071
plane-wave weights l=0..5 (%):       82.1504 3.6539 0.2424 0.1215 0.0149 0.0071
weight in whole sphere 86.1913 % of cell norm
weight of l>lmax 0.3869 % of cell, 0.4489 % of sphere
share of l>lmax in density at r=S: 4.071 %
first-order energy shift -1.1216 mRy
actual shift to full well -1.3340 mRy
--- lmax = 2
KKR energy -0.379348 Ry = -5.1613 eV; kappa 0.61591 1/bohr
plane-wave energy, well on l<=lmax: -0.379348 Ry
KKR weights l=0..5 (% of cell norm): 82.0640 3.6129 0.3290 0.1182 0.0157 0.0070
plane-wave weights l=0..5 (%):       82.0639 3.6129 0.3290 0.1182 0.0157 0.0070
weight in whole sphere 86.1479 % of cell norm
weight of l>lmax 0.1420 % of cell, 0.1648 % of sphere
share of l>lmax in density at r=S: 1.740 %
first-order energy shift -0.3582 mRy
actual shift to full well -0.3982 mRy
--- pieces of the high weights, lmax = 2, cell norm 1
l=3: sqrt(sum_m |b|^2) 2.83268e-01 bohr^-3/2, I_l 1.47280e-02 bohr^3
l=4: sqrt(sum_m |b|^2) 5.69962e-01 bohr^-3/2, I_l 4.84708e-04 bohr^3
l=5: sqrt(sum_m |b|^2) 2.49773e+00 bohr^-3/2, I_l 1.11807e-05 bohr^3
--- full local well, plane waves
energy -0.379747 Ry = -5.1667 eV
weights l=0..5 (%): 82.0932 3.6008 0.3264 0.1377 0.0180 0.0074
--- k = 0, lmax = 0: norm over m of S_L,00 (dimensionless)
l=1..4: 9.517e-11 1.972e-10 8.828e-11 9.373e-01
no test failed
```
